# The Feynman-Hibbs correction from thermal quantum spread: a numerical check

```python
"""
Result under test: to order hbar^2 the quantum partition function is a classical
integral over exp(-V_FH/kT), with V_FH = V + hbar^2 Laplacian(V) / (24 m kT).
The argument of V_FH is the centroid (imaginary-time average) of a closed path.
Symbols: m mass, kT thermal energy, sigma^2 = hbar^2/(12 m kT) the variance of a
free closed path about its centroid, V_G the Gaussian average of V with sigma^2.
Tests use reduced units m = kT = 1 with hbar as the small parameter.
The example uses eV, nm and K.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh, eigvalsh


def kinetic_matrix(n, dx, hbar):
    """Kinetic energy on a uniform grid in the sinc basis, m = 1."""
    diff = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(diff == 0, 1, diff)
    off = 2.0 * (-1.0) ** np.abs(diff) / safe**2
    return hbar**2 / (2 * dx**2) * np.where(diff == 0, np.pi**2 / 3, off)


# ---------- spread of a free closed path, from an explicit ring of beads ----------
beads = 64
ring = 2 * np.eye(beads) - np.roll(np.eye(beads), 1, 0) - np.roll(np.eye(beads), -1, 0)
covariance = np.linalg.pinv(beads * ring, hermitian=True)
bead_variance = covariance[0, 0]
bead_corr2 = np.mean(covariance[0] ** 2)
assert abs(12 * bead_variance - 1) < 1.1 / beads**2   # finite number of beads
assert abs(720 * bead_corr2 - 1) < 0.01
print("Reduced units m = kT = 1 (dimensionless)")
print(f"path variance / hbar^2, {beads} beads: {bead_variance:.6f}; 1/12 = {1/12:.6f}")
print(f"mean squared correlation / hbar^4: {bead_corr2:.7f}; 1/720 = {1/720:.7f}")

# ---------- one-dimensional anharmonic well ----------
quartic = 0.1


def well(x):
    return x**2 / 2 + quartic * x**4


def well_d1(x):
    return x + 4 * quartic * x**3


def well_d2(x):
    return 1 + 12 * quartic * x**2


well_d4 = 24 * quartic
grid = np.linspace(-5, 5, 401)
step = grid[1] - grid[0]
print(f"test well: x^2/2 + {quartic} x^4")


def compare_well(hbar):
    """Log partition function: exact minus classical, V_FH and V_G forms."""
    energies, vectors = eigh(kinetic_matrix(len(grid), step, hbar) + np.diag(well(grid)))
    weights = np.exp(-energies)
    log_exact = np.log(weights.sum())
    s2 = hbar**2 / 12
    v_fh = well(grid) + s2 / 2 * well_d2(grid)
    v_gauss = v_fh + s2**2 / 8 * well_d4
    prefactor = 1 / np.sqrt(2 * np.pi * hbar**2)
    gaps = [log_exact - np.log(prefactor * step * np.exp(-v).sum())
            for v in (well(grid), v_fh, v_gauss)]
    density = (vectors**2 @ weights) / step / prefactor
    return gaps, density


boltz = np.exp(-well(grid))
mean_curv2 = (boltz * well_d2(grid) ** 2).sum() / boltz.sum()
results = {}
for hbar in (0.1, 0.2, 2.0):
    results[hbar], density = compare_well(hbar)
    gap_cl, gap_fh, gap_g = results[hbar]
    assert gap_g > 0                                  # Jensen bound
    print(f"hbar={hbar}: ln Z exact minus classical {gap_cl:.3e}, "
          f"FH {gap_fh:.3e}, Gaussian {gap_g:.3e}")
    if hbar == 0.1:
        predicted_g = hbar**4 * mean_curv2 / 2880
        predicted_fh = predicted_g - hbar**4 * well_d4 / 1152
        assert abs(gap_g / predicted_g - 1) < 0.03
        assert abs(gap_fh - predicted_fh) < 0.03 * predicted_g
        print(f"  predicted hbar^4 gaps: FH {predicted_fh:.3e}, Gaussian {predicted_g:.3e}")
        for point in (0.0, 1.0):
            i = int(np.argmin(abs(grid - point)))
            measured = (np.log(density[i]) + well(grid[i])) / hbar**2
            formula = -well_d2(point) / 12 + well_d1(point) ** 2 / 24
            assert abs(measured / formula - 1) < 0.03
            print(f"  position density at x={point}: log change/hbar^2 {measured:.5f}, "
                  f"formula {formula:.5f}")
gauss_ratio = results[0.2][2] / results[0.1][2]
assert 14.5 < gauss_ratio < 17.5
print(f"Gaussian-form gap ratio on doubling hbar: {gauss_ratio:.2f}")

# ---------- centroid density, point by point, from an operator trace ----------
hbar_c = 0.5
coarse = np.linspace(-5, 5, 101)
hamiltonian = kinetic_matrix(101, coarse[1] - coarse[0], hbar_c) + np.diag(well(coarse))
dk = 0.25
wave_numbers = np.arange(0, 16 + dk / 2, dk)
traces = np.array([np.trace(expm(-(hamiltonian + 1j * k * np.diag(coarse))))
                   for k in wave_numbers])
for point in (0.0, 1.0):
    terms = (np.exp(1j * wave_numbers * point) * traces).real
    centroid_density = dk / np.pi * (terms.sum() - terms[0] / 2)
    v_centroid = -np.log(centroid_density * np.sqrt(2 * np.pi * hbar_c**2))
    s2 = hbar_c**2 / 12
    v_gauss = well(point) + s2 / 2 * well_d2(point) + s2**2 / 8 * well_d4
    second = hbar_c**4 * well_d2(point) ** 2 / 2880
    assert abs(v_centroid - v_gauss + second) < 1e-5
    print(f"hbar={hbar_c}, centroid x={point}: exact shift {v_centroid-well(point):.6f}, "
          f"FH shift {s2/2*well_d2(point):.6f}")

# ---------- two coupled dimensions: the full Laplacian is needed ----------
hbar_2 = 0.7
axis = np.linspace(-6, 6, 36)
h2 = axis[1] - axis[0]
xx, yy = np.meshgrid(axis, axis, indexing="ij")
v2 = xx**2 / 2 + yy**2 + 0.2 * xx**2 * yy**2
t1 = kinetic_matrix(36, h2, hbar_2)
full = np.kron(t1, np.eye(36)) + np.kron(np.eye(36), t1) + np.diag(v2.ravel())
log_z2 = np.log(np.exp(-eigvalsh(full)).sum())
lap2 = 3 + 0.4 * (xx**2 + yy**2)
s2 = hbar_2**2 / 12
v2_gauss = v2 + s2 / 2 * lap2 + s2**2 / 8 * 1.6


def log_classical_2d(v):
    return np.log(h2**2 * np.exp(-v).sum() / (2 * np.pi * hbar_2**2))


hess2 = (1 + 0.4 * yy**2) ** 2 + (2 + 0.4 * xx**2) ** 2 + 2 * (0.8 * xx * yy) ** 2
predicted2 = hbar_2**4 / 2880 * (np.exp(-v2) * hess2).sum() / np.exp(-v2).sum()
gap2_cl = log_z2 - log_classical_2d(v2)
gap2_fh = log_z2 - log_classical_2d(v2 + s2 / 2 * lap2)
gap2_g = log_z2 - log_classical_2d(v2_gauss)
assert abs(gap2_g / predicted2 - 1) < 0.10            # next order in hbar^2
assert abs(gap2_fh) < 0.05 * abs(gap2_cl)
print(f"2D, hbar={hbar_2}: ln Z exact minus classical {gap2_cl:.5f}, FH {gap2_fh:.6f}")
print(f"  Gaussian gap {gap2_g:.6f}, predicted {predicted2:.6f}")


# ---------- harmonic factors at a well and at a barrier top ----------
def log_well(u):
    return np.log(np.sinh(u / 2) / (u / 2))


def log_top(u):
    return np.log(np.sin(u / 2) / (u / 2))


u_test = 1.7
levels = np.exp(-(np.arange(200) + 0.5) * u_test).sum()
assert abs(-np.log(u_test * levels) - log_well(u_test)) < 1e-12
modes = 2 * np.pi * np.arange(1, 200001)
assert abs(np.log1p(-(u_test / modes) ** 2).sum() - log_top(u_test)) < 1e-6

# ---------- example: proton hop in a rigid metal host ----------
barrier, hop = 0.40, 0.20                  # eV, nm
site_mode, saddle_mode = 0.14, 0.20        # transverse quanta, eV
temperature = 800.0                        # K
host_mass_u = 91.22                        # zirconium, atomic mass units
kb = const.k / const.e
hb2m = const.hbar**2 / const.m_p / const.e * 1e18     # eV nm^2
q = 2 * np.pi / hop
k_site, k_saddle = site_mode**2 / hb2m, saddle_mode**2 / hb2m
k_path = barrier / 2 * q**2
path_mode = np.sqrt(hb2m * k_path)


def potential(x, y, z):
    rise = (1 - np.cos(q * x)) / 2
    return barrier * rise + (k_site + (k_saddle - k_site) * rise) * (y**2 + z**2) / 2


def laplacian(x, y, z, h=1e-4):
    total = -6 * potential(x, y, z)
    for dx, dy, dz in np.eye(3) * h:
        total = total + potential(x + dx, y + dy, z + dz) + potential(x - dx, y - dy, z - dz)
    return total / h**2


def shifts(temp):
    """Barrier shifts in eV: leading term and full harmonic factors."""
    kt = kb * temp
    leading = hb2m / (24 * kt) * (2 * (k_saddle - k_site) - 2 * k_path)
    harmonic = kt * (log_top(path_mode / kt) + 2 * log_well(saddle_mode / kt)
                     - log_well(path_mode / kt) - 2 * log_well(site_mode / kt))
    return leading, harmonic


kt = kb * temperature
factor = hb2m / (24 * kt)
sigma = np.sqrt(hb2m / (12 * kt))
lap_site, lap_saddle = laplacian(0, 0, 0), laplacian(hop / 2, 0, 0)
lead, harm = shifts(temperature)
assert abs(factor * (lap_saddle - lap_site) / lead - 1) < 1e-4

nodes, wts = np.polynomial.hermite.hermgauss(12)
gx, gy, gz = np.meshgrid(*[np.sqrt(2) * sigma * nodes] * 3, indexing="ij")
gw = np.einsum("i,j,k->ijk", wts, wts, wts) / np.pi**1.5
averaged = [(gw * potential(x0 + gx, gy, gz)).sum() for x0 in (0, hop / 2)]
gauss_shift = averaged[1] - averaged[0] - barrier
assert abs(gauss_shift - lead) < 0.1 * abs(lead)

radius = np.linspace(0, 0.12, 4001)
free_shift = []
for x0 in (0, hop / 2):
    v_line = potential(x0, radius, 0)
    v_line_fh = v_line + factor * laplacian(x0, radius, 0)
    free_shift.append(-kt * np.log((radius * np.exp(-v_line_fh / kt)).sum()
                                   / (radius * np.exp(-v_line / kt)).sum()))
swing_shift = free_shift[1] - free_shift[0]

hot = 3200.0                               # only to check the hbar^4 coefficient
lead_hot, harm_hot = shifts(hot)
fourth = -2 * (saddle_mode**4 - site_mode**4) / (2880 * (kb * hot) ** 3)
assert abs((harm_hot - lead_hot) / fourth - 1) < 0.03

path_part = -2 * factor * k_path
side_part = 2 * factor * (k_saddle - k_site)
assert path_part < 0 < side_part and lead > 0
crossover = path_mode / (2 * np.pi * kb)
mass_ratio = const.m_p / (host_mass_u * const.atomic_mass)
wavelength = np.sqrt(2 * np.pi * hb2m / kt)
mev = 1000
print("Example: proton hop, rough regime of hydrogen in zirconium")
print(f"barrier {barrier:.2f} eV, hop length {hop:.2f} nm, temperature {temperature:.0f} K")
print(f"transverse quantum: site {site_mode:.2f} eV, saddle {saddle_mode:.2f} eV")
print(f"hbar^2/m = {hb2m:.4e} eV nm^2, kT = {kt:.5f} eV")
print(f"hbar^2/(24 m kT) = {factor:.4e} nm^2, spread sigma = {sigma:.5f} nm")
print(f"path curvature {k_path:.1f} eV/nm^2, path quantum {path_mode:.4f} eV")
print(f"transverse curvature: site {k_site:.1f}, saddle {k_saddle:.1f} eV/nm^2")
print(f"Laplacian: site {lap_site:.1f}, saddle {lap_saddle:.1f} eV/nm^2")
print(f"FH term: site {mev*factor*lap_site:.2f} meV, saddle {mev*factor*lap_saddle:.2f} meV")
print(f"barrier shift from path direction {mev*path_part:.2f} meV")
print(f"barrier shift from transverse directions {mev*side_part:.2f} meV")
print(f"total FH barrier shift {mev*lead:.2f} meV = {lead*const.e:.3e} J")
print(f"potential barrier on the axis with FH term {barrier+lead:.4f} eV")
print(f"leading-order factor on saddle/site centroid density, on the axis: {np.exp(-lead/kt):.3f}")
print("Neglected effects, change of the barrier shift")
print(f"higher hbar orders, harmonic: {mev*(harm-lead):.2f} meV (harmonic total {mev*harm:.2f})")
print(f"higher derivatives in Gaussian average: {mev*(gauss_shift-lead):.2f} meV")
print(f"thermal transverse swing: {mev*(swing_shift-lead):.2f} meV")
print(f"host quantum motion, pair forces: {mev*mass_ratio*lead:.2f} meV (m/M = {mass_ratio:.4f})")
print(f"tunnelling crossover temperature from on-axis curvature {crossover:.0f} K")
print(f"thermal wavelength {wavelength:.4f} nm")
print(f"hbar omega/kT: path {path_mode/kt:.2f}, site {site_mode/kt:.2f}, "
      f"saddle {saddle_mode/kt:.2f}")
for temp in (300, 600, 800, 1000):
    a, b = shifts(temp)
    print(f"T = {temp} K: FH shift {mev*a:.2f} meV, full harmonic {mev*b:.2f} meV")
print("all assertions hold")
```

Running it gives:

```
Reduced units m = kT = 1 (dimensionless)
path variance / hbar^2, 64 beads: 0.083313; 1/12 = 0.083333
mean squared correlation / hbar^4: 0.0013923; 1/720 = 0.0013889
test well: x^2/2 + 0.1 x^4
hbar=0.1: ln Z exact minus classical -7.244e-04, FH -7.425e-08, Gaussian 1.341e-07
  predicted hbar^4 gaps: FH -7.426e-08, Gaussian 1.341e-07
  position density at x=0.0: log change/hbar^2 -0.08341, formula -0.08333
  position density at x=1.0: log change/hbar^2 -0.10153, formula -0.10167
hbar=0.2: ln Z exact minus classical -2.898e-03, FH -1.188e-06, Gaussian 2.145e-06
hbar=2.0: ln Z exact minus classical -2.900e-01, FH -1.083e-02, Gaussian 2.251e-02
Gaussian-form gap ratio on doubling hbar: 16.00
hbar=0.5, centroid x=0.0: exact shift 0.010524, FH shift 0.010417
hbar=0.5, centroid x=1.0: exact shift 0.022940, FH shift 0.022917
2D, hbar=0.7: ln Z exact minus classical -0.07165, FH 0.000296
  Gaussian gap 0.000630, predicted 0.000635
Example: proton hop, rough regime of hydrogen in zirconium
barrier 0.40 eV, hop length 0.20 nm, temperature 800 K
transverse quantum: site 0.14 eV, saddle 0.20 eV
hbar^2/m = 4.1500e-05 eV nm^2, kT = 0.06894 eV
hbar^2/(24 m kT) = 2.5082e-05 nm^2, spread sigma = 0.00708 nm
path curvature 197.4 eV/nm^2, path quantum 0.0905 eV
transverse curvature: site 472.3, saddle 963.9 eV/nm^2
Laplacian: site 1142.0, saddle 1730.3 eV/nm^2
FH term: site 28.64 meV, saddle 43.40 meV
barrier shift from path direction -9.90 meV
barrier shift from transverse directions 24.66 meV
total FH barrier shift 14.76 meV = 2.364e-21 J
potential barrier on the axis with FH term 0.4148 eV
leading-order factor on saddle/site centroid density, on the axis: 0.807
Neglected effects, change of the barrier shift
higher hbar orders, harmonic: -2.24 meV (harmonic total 12.52)
higher derivatives in Gaussian average: -0.48 meV
thermal transverse swing: -1.32 meV
host quantum motion, pair forces: 0.16 meV (m/M = 0.0110)
tunnelling crossover temperature from on-axis curvature 167 K
thermal wavelength 0.0615 nm
hbar omega/kT: path 1.31, site 2.03, saddle 2.90
T = 300 K: FH shift 39.35 meV, full harmonic 14.80 meV
T = 600 K: FH shift 19.68 meV, full harmonic 14.85 meV
T = 800 K: FH shift 14.76 meV, full harmonic 12.52 meV
T = 1000 K: FH shift 11.81 meV, full harmonic 10.60 meV
all assertions hold
```
